# Equilibrium constant of water formation at 1200 K from molecular data: a program that tests the result

```python
# Result under test, for H2 + 1/2 O2 = H2O in ideal gases at p0 = 1 bar:
#   K = z_W / (z_H sqrt(z_O)) * exp(-dE0/kT),  dE0 = D_H + D_O/2 - D_W
# z: molecular partition function in the volume kT/p0, energies counted from
#    the lowest vibrational level without rotation (rigid rotor, harmonic
#    oscillator, electronic weight)
# D: energy to separate a molecule into atoms, from its lowest level
# H, O, W label H2, O2 and H2O. Internal units are atomic units.
# Inputs are rounded measured molecular data; table values are rough.
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.special import gammaln

EV = sc.e / sc.physical_constants["Hartree energy"][0]
ANG = 1e-10 / sc.physical_constants["Bohr radius"][0]
AMU = sc.atomic_mass / sc.m_e
KB = sc.k / sc.physical_constants["Hartree energy"][0]
BAR = (1e5 * sc.physical_constants["Bohr radius"][0]**3
       / sc.physical_constants["Hartree energy"][0])

T = 1200.0
kT = KB * T
mH, mO = 1.008 * AMU, 15.995 * AMU
rH, rO, rW = 0.75 * ANG, 1.21 * ANG, 0.96 * ANG
angle = np.radians(104.5)
vib = {"H": np.array([0.52]) * EV, "O": np.array([0.19]) * EV,
       "W": np.array([0.45, 0.20, 0.47]) * EV}
D = {"H": 4.48 * EV, "O": 5.12 * EV, "W": 9.51 * EV}
mass = {"H": 2 * mH, "O": 2 * mO, "W": 2 * mH + mO}
weight = {"H": 1, "O": 3, "W": 1}
names = {"H": "H2", "O": "O2", "W": "H2O"}
nu = {"H": -1.0, "O": -0.5, "W": 1.0}
table_logK, table_dH = 7.9, -2.6   # rough table values, two figures


def water_positions(r, a):
    """Planar atoms O, H, H; the twofold axis is y."""
    x, y = r * np.sin(a / 2), r * np.cos(a / 2)
    return np.array([[0.0, 0.0], [x, y], [-x, y]])


def water_rot(r, a):
    """Rotational constants about x (in plane), y (twofold), z (normal)."""
    m = np.array([mO, mH, mH])
    p = water_positions(r, a)
    p = p - m @ p / m.sum()
    ix, iy = m @ p[:, 1]**2, m @ p[:, 0]**2
    return 1 / (2 * np.array([ix, iy, ix + iy]))


rot = {"H": np.array([1 / (mH * rH**2)]),
       "O": np.array([1 / (mO * rO**2)]), "W": water_rot(rW, angle)}


def ln_tr(m, t):
    return 1.5 * np.log(m * KB * t / (2 * np.pi)) + np.log(KB * t / BAR)


def ln_rot(b, t):
    if len(b) == 1:
        return np.log(KB * t / (2 * b[0]))
    return np.log(np.sqrt(np.pi) / 2 * np.sqrt((KB * t)**3 / np.prod(b)))


def ln_vib(w, t):
    return -np.sum(np.log(-np.expm1(-w / (KB * t))))


def ln_z(s, t):
    return (ln_tr(mass[s], t) + ln_rot(rot[s], t) + ln_vib(vib[s], t)
            + np.log(weight[s]))


def ln_K(t):
    return sum(nu[s] * (ln_z(s, t) + D[s] / (KB * t)) for s in nu)


dE0 = -sum(nu[s] * D[s] for s in nu)
lnK = ln_K(T)
K = np.exp(lnK)
logK = lnK / np.log(10)

# Translation: explicit sum over levels of a one-dimensional box.
box = 1e4 * ANG
n = np.arange(1, 300001)
box_sum = np.exp(-(np.pi * n / box)**2 / (2 * mass["H"] * kT)).sum()
one_dim = (np.exp(ln_tr(mass["H"], T)) * BAR / kT)**(1 / 3) * box
assert abs(box_sum / one_dim - 1) < 1e-4


def grid_levels(m, x, potential):
    """Levels of one-dimensional motion in a sinc basis."""
    h = x[1] - x[0]
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    return np.linalg.eigvalsh(kin / (2 * m * h * h) + np.diag(potential))


# Vibration: levels from diagonalization against the closed formula.
x = np.linspace(-1.2, 1.2, 121)
e = grid_levels(mO / 2, x, 0.25 * mO * vib["O"][0]**2 * x**2)
q_grid = np.exp(-(e - e[0]) / kT).sum()
assert abs(np.log(q_grid) - ln_vib(vib["O"], T)) < 1e-6


# Rotation: quantum sums with nuclear-spin weights, divided by the number
# of nuclear-spin states (4 for two protons, 1 for two oxygen-16 nuclei).
def spin_share(s, j):
    if s == "H":
        return 0.25 if j % 2 == 0 else 0.75
    return 0.0 if j % 2 == 0 else 1.0


quantum_rot = {}
for s in ("H", "O"):
    b = rot[s][0]
    q = sum((2 * j + 1) * spin_share(s, j) * np.exp(-b * j * (j + 1) / kT)
            for j in range(220))
    quantum_rot[s] = np.log(q) - ln_rot(rot[s], T)
    assert abs(quantum_rot[s] - b / (3 * kT)) < 2e-3
bx, by, bz = rot["W"]
q = 0.0
for j in range(51):
    for parity, share in ((0, 0.25), (1, 0.75)):
        k = np.array([v for v in range(-j, j + 1) if v % 2 == parity], float)
        if len(k) == 0:
            continue
        jj = j * (j + 1)
        ham = np.diag(by * k**2 + (bx + bz) / 2 * (jj - k**2))
        if len(k) > 1:
            c = k[:-1]
            off = (bx - bz) / 4 * np.sqrt(
                (jj - c * (c + 1)) * (jj - (c + 1) * (c + 2)))
            ham += np.diag(off, 1) + np.diag(off, -1)
        q += share * (2 * j + 1) * np.exp(-np.linalg.eigvalsh(ham) / kT).sum()
quantum_rot["W"] = np.log(q) - ln_rot(rot["W"], T)
assert abs(quantum_rot["W"]) < 0.01

# Mass action: average composition from the canonical sum over compositions.
# The volume is N0*kT/p0, so a count divided by N0 is a pressure over p0.
N0 = 1e9
lq = {s: ln_z(s, T) + D[s] / kT + np.log(N0) for s in nu}
n_o2 = np.arange(1, 12001, dtype=float)
lw = (n_o2 * (2 * lq["H"] + lq["O"] - 2 * lq["W"])
      - gammaln(N0 - 2 * n_o2 + 1) - gammaln(2 * n_o2 + 1)
      - gammaln(n_o2 + 1))
w = np.exp(lw - lw.max())
mean = (w @ n_o2) / w.sum()
K_count = (1 - 2 * mean / N0) / (2 * mean / N0 * np.sqrt(mean / N0))
assert abs(np.log(K_count) - lnK) < 1e-3


# Enthalpy: mean molecular energies against the temperature slope of ln K.
def enthalpy(s):
    rotors = 1.0 if len(rot[s]) == 1 else 1.5
    return ((2.5 + rotors) * kT - D[s]
            + np.sum(vib[s] / np.expm1(vib[s] / kT)))


dH = sum(nu[s] * enthalpy(s) for s in nu)
slope = (ln_K(T + 0.5) - ln_K(T - 0.5)) * KB * T**2
assert abs(slope - dH) < 1e-5 * abs(dH)


# Anharmonicity and rotation-vibration coupling: Morse potential levels.
# The reference rotor takes B from the J = 0 to 1 spacing of these levels, while
# K uses B = 1/(2 * reduced mass * r^2) with the input lengths. The change thus
# applies to K if the input lengths are read as giving the ground-level B. Read
# as well minima, they give about 0.064 (H2) and 0.014 (O2) in ln z, and a net
# change of about -0.02 in log10 K.
def morse_correction(s, r, m, x, jmax):
    w0, d0 = vib[s][0], D[s]
    we, de = w0, d0
    for _ in range(100):
        anh = we**2 / (4 * de)
        we, de = w0 + 2 * anh, d0 + we / 2 - anh / 4
    a = we * np.sqrt(m / (2 * de))
    pot = de * (1 - np.exp(-a * (x - r)))**2
    base = grid_levels(m, x, pot)
    assert abs(base[1] - base[0] - w0) < 1e-4 * w0
    first = grid_levels(m, x, pot + 1 / (m * x**2))
    b = (first[0] - base[0]) / 2
    total = 0.0
    for j in range(jmax + 1):
        share = spin_share(s, j)
        if share > 0:
            lev = grid_levels(m, x, pot + j * (j + 1) / (2 * m * x**2))
            total += share * (2 * j + 1) * np.exp(-(lev - base[0]) / kT).sum()
    model = ln_rot(np.array([b]), T) + ln_vib(np.array([w0]), T)
    return np.log(total) - model


corr = {"H": morse_correction("H", rH, mH / 2, np.linspace(0.4, 4.5, 121), 35),
        "O": morse_correction("O", rO, mO / 2, np.linspace(1.6, 4.0, 141), 161)}

# Water: valence force field from the symmetric stretch and the bend.
uH, uO, ca, sa = 1 / mH, 1 / mO, np.cos(angle), np.sin(angle)
g11 = uH + uO * (1 + ca)
g22 = 2 * (uH + uO * (1 - ca)) / rW**2
g12 = -np.sqrt(2) * uO * sa / rW
l1, l2 = vib["W"][0]**2, vib["W"][1]**2
prod = l1 * l2 * g11 * g22 / (g11 * g22 - g12**2)
root = np.sqrt((l1 + l2)**2 - 4 * prod)
f_stretch = (l1 + l2 + root) / (2 * g11)
f_bend = (l1 + l2 - root) / (2 * g22)


def valence_energy(flat):
    p = flat.reshape(3, 2)
    u, v = p[1] - p[0], p[2] - p[0]
    ru, rv = np.linalg.norm(u), np.linalg.norm(v)
    a = np.arccos(u @ v / (ru * rv))
    return (0.5 * f_stretch * ((ru - rW)**2 + (rv - rW)**2)
            + 0.5 * f_bend * (a - angle)**2)


p0 = water_positions(rW, angle).ravel()
step = 1e-3 * np.eye(6)
hess = np.zeros((6, 6))
for i in range(6):
    for j in range(6):
        hess[i, j] = sum(a * b * valence_energy(p0 + a * step[i] + b * step[j])
                         for a in (1, -1) for b in (1, -1)) / 4e-6
m6 = np.repeat([mO, mH, mH], 2)
modes = np.sqrt(np.linalg.eigvalsh(hess / np.sqrt(np.outer(m6, m6)))[3:])
assert abs(modes[0] / vib["W"][1] - 1) < 1e-3
assert abs(modes[1] / vib["W"][0] - 1) < 1e-3
assert abs(modes[2] / vib["W"][2] - 1) < 0.05   # this mode was not fitted

# Centrifugal distortion: linear response against relaxation of the symmetric
# stretch and the bend. Antisymmetric distortion is left out.
h = 1e-4
grad = np.array([
    (np.log(water_rot(rW + h, angle)) - np.log(water_rot(rW - h, angle)))
    / (2 * h * np.sqrt(2)),
    (np.log(water_rot(rW, angle + h)) - np.log(water_rot(rW, angle - h)))
    / (2 * h)])
moments = kT**2 * (0.25 * np.ones((3, 3)) + 0.5 * np.eye(3))
linear = sum(g @ moments @ g / (2 * f * kT)
             for g, f in zip(grad, (f_stretch, f_bend)))
nodes, weights = np.polynomial.hermite.hermgauss(8)
nodes, weights = nodes[4:], weights[4:]
top = bottom = 0.0
for i in range(4):
    for j in range(4):
        for k in range(4):
            t2 = nodes[[i, j, k]]**2
            wt = weights[i] * weights[j] * weights[k]

            def relaxed(s):
                b = water_rot(rW + s[0] / np.sqrt(2), angle + s[1])
                return (0.5 * (f_stretch * s[0]**2 + f_bend * s[1]**2) / kT
                        + t2 @ (b / rot["W"]))

            low = minimize(relaxed, [0.0, 0.0], method="BFGS").fun
            top += wt * np.exp(t2.sum() - low)
            bottom += wt
distortion = top / bottom - 1
assert abs(distortion / linear - 1) < 0.3
corr["W"] = quantum_rot["W"] + np.log1p(distortion)
shift = sum(nu[s] * corr[s] for s in nu) / np.log(10)
assert abs(shift) < 0.05

# Other neglected effects; 1 eV and 50 cubic angstrom are rough sizes.
singlet = 2 / 3 * np.exp(-1.0 * EV / kT)
ln_atom = ln_tr(mH, T) + np.log(2)
atom_pressure = np.exp(0.5 * (2 * ln_atom - ln_z("H", T) - D["H"] / kT))
volume_effect = 50 * ANG**3 * BAR / kT
assert max(singlet, atom_pressure, volume_effect) < 1e-3

# Table comparison: allowed gap is the sum of energy and table rounding
# and the size of the estimated model correction. Rounding of the lengths
# and vibrational spacings is not included.
round_E = 0.005 + 0.0025 + 0.005
round_log = round_E * EV / (kT * np.log(10))
assert abs(logK - table_logK) < round_log + 0.05 + abs(shift)
assert abs(dH / EV - table_dH) < round_E + 0.05
torr_per_bar = 1e5 / sc.torr
pO2 = K**-2 * torr_per_bar
no_triplet = logK + 0.5 * np.log10(weight["O"])

print(f"temperature: {T:.0f} K; kT: {kT/EV:.5f} eV; p0: 1 bar")
print(f"masses H, O: {mH/AMU:.3f}, {mO/AMU:.3f} u")
print(f"bond lengths H2, O2, H2O: {rH/ANG:.2f}, {rO/ANG:.2f}, "
      f"{rW/ANG:.2f} angstrom")
print(f"water angle: {np.degrees(angle):.1f} degrees")
for s in nu:
    print(f"{names[s]} vibrational spacings:",
          ", ".join(f"{v/EV:.2f}" for v in vib[s]), "eV")
    print(f"{names[s]} rotational constants:",
          ", ".join(f"{v/EV:.4e}" for v in rot[s]), "eV")
    print(f"{names[s]} energy to separate into atoms: {D[s]/EV:.2f} eV")
    print(f"{names[s]} ln z translation: {ln_tr(mass[s], T):.3f}")
    print(f"{names[s]} q rotation: {np.exp(ln_rot(rot[s], T)):.3f}; "
          f"q vibration: {np.exp(ln_vib(vib[s], T)):.4f}")
    print(f"{names[s]} electronic weight: {weight[s]}; "
          f"ln z total: {ln_z(s, T):.3f}")
print(f"reaction energy dE0: {dE0/EV:.3f} eV")
print(f"energy part of ln K: {-dE0/kT:.3f}")
print(f"partition-function part of ln K: {lnK + dE0/kT:.3f}")
print(f"ln K: {lnK:.3f}; log10 K: {logK:.3f}; K: {K:.3e}")
print(f"log10 K from composition sum: {np.log10(K_count):.3f}")
print(f"log10 K if O2 triplet weight is forgotten: {no_triplet:.3f}")
print(f"rough table log10 K: {table_logK:.1f}; "
      f"calculated minus table: {logK-table_logK:.3f}")
print(f"reaction enthalpy: {dH/EV:.3f} eV; rough table: {table_dH:.1f} eV")
print(f"largest rounding error of dE0: {round_E:.4f} eV")
print(f"its effect on log10 K: {round_log:.3f}")
print(f"O2 pressure at equal H2 and H2O: {pO2:.2e} Torr")
for s in nu:
    print(f"{names[s]} quantized rigid rotation, change of ln z: "
          f"{quantum_rot[s]:.4f}")
print(f"H2 Morse change of ln z at fixed ground-level B: {corr['H']:.4f}")
print(f"O2 Morse change of ln z at fixed ground-level B: {corr['O']:.4f}")
print(f"H2O antisymmetric stretch from force field: {modes[2]/EV:.3f} eV")
print(f"H2O symmetric centrifugal change of z: {distortion:.4f}; "
      f"linear estimate: {linear:.4f}")
print(f"net log10 K correction if input lengths give ground-level B: {shift:.4f}")
print(f"O2 singlet relative weight (rough 1 eV level): {singlet:.1e}")
print(f"H atom pressure over H2 at 1 bar: {atom_pressure:.1e} bar")
print(f"molecular volume effect (rough 50 angstrom^3): {volume_effect:.1e}")
print("no test failed")
```

It prints:

```
temperature: 1200 K; kT: 0.10341 eV; p0: 1 bar
masses H, O: 1.008, 15.995 u
bond lengths H2, O2, H2O: 0.75, 1.21, 0.96 angstrom
water angle: 104.5 degrees
H2 vibrational spacings: 0.52 eV
H2 rotational constants: 7.3724e-03 eV
H2 energy to separate into atoms: 4.48 eV
H2 ln z translation: 15.125
H2 q rotation: 7.013; q vibration: 1.0066
H2 electronic weight: 1; ln z total: 17.080
O2 vibrational spacings: 0.19 eV
O2 rotational constants: 1.7850e-04 eV
O2 energy to separate into atoms: 5.12 eV
O2 ln z translation: 19.272
O2 q rotation: 289.659; q vibration: 1.1894
O2 electronic weight: 3; ln z total: 26.212
H2O vibrational spacings: 0.45, 0.20, 0.47 eV
H2O rotational constants: 3.3797e-03, 1.7994e-03, 1.1742e-03 eV
H2O energy to separate into atoms: 9.51 eV
H2O ln z translation: 18.410
H2O q rotation: 348.746; q vibration: 1.1970
H2O electronic weight: 1; ln z total: 24.444
reaction energy dE0: -2.470 eV
energy part of ln K: 23.886
partition-function part of ln K: -5.742
ln K: 18.144; log10 K: 7.880; K: 7.586e+07
log10 K from composition sum: 7.880
log10 K if O2 triplet weight is forgotten: 8.119
rough table log10 K: 7.9; calculated minus table: -0.020
reaction enthalpy: -2.576 eV; rough table: -2.6 eV
largest rounding error of dE0: 0.0125 eV
its effect on log10 K: 0.052
O2 pressure at equal H2 and H2O: 1.30e-13 Torr
H2 quantized rigid rotation, change of ln z: 0.0238
O2 quantized rigid rotation, change of ln z: 0.0006
H2O quantized rigid rotation, change of ln z: 0.0038
H2 Morse change of ln z at fixed ground-level B: 0.0430
O2 Morse change of ln z at fixed ground-level B: 0.0083
H2O antisymmetric stretch from force field: 0.457 eV
H2O symmetric centrifugal change of z: 0.0225; linear estimate: 0.0239
net log10 K correction if input lengths give ground-level B: -0.0092
O2 singlet relative weight (rough 1 eV level): 4.2e-05
H atom pressure over H2 at 1 bar: 2.0e-07 bar
molecular volume effect (rough 50 angstrom^3): 3.0e-04
no test failed
```
